# Tilted Films: The Cosine Phase Factor and the Direction of Fringe Shift: a program that tests the result

```python
"""
Result under test: reflected beams from a film in air differ in optical path by
2*d*q, q = sqrt(n^2 - sin(theta)^2) = n*cos(internal angle), so a fixed-order
fringe of a dispersionless film, wavelength 2*d*q/m, moves shorter on tilting.
Symbols: d thickness (nm), n film index, theta angle of incidence in air (rad),
m fringe order, lam vacuum wavelength (nm). Time factor exp(-i omega t), so an
absorbing medium has a positive imaginary index.
Example: oxide on silicon, with rough typical material values.
"""
import numpy as np
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar

D, N, NSUB, M = 1000.0, 1.46, 4.0, 5
TILT = np.radians(45.0)


def normal_index(n, theta):
    return np.sqrt(n**2 - np.sin(theta)**2)


def fringe(theta, m=M, n=N, d=D):
    return 2 * d * normal_index(n, theta) / m


def ray_paths(n, d, theta):
    """Internal path, air path to common wavefront, and one-pass excess."""
    inside = np.arcsin(np.sin(theta) / n)
    entry = np.array([0.0, 0.0])
    bottom = np.array([d * np.tan(inside), d])
    exit_point = np.array([2 * bottom[0], 0.0])
    reflected = np.array([np.sin(theta), -np.cos(theta)])
    incident = np.array([np.sin(theta), np.cos(theta)])
    foot = entry + np.dot(exit_point - entry, reflected) * reflected
    down = np.linalg.norm(bottom - entry)
    up = np.linalg.norm(exit_point - bottom)
    air = np.linalg.norm(foot - entry)
    one_pass = n * down - np.dot(bottom - entry, incident)
    return n * (down + up), air, one_pass


def reflectance(lam, theta, pol="s", film=N, sub=NSUB):
    """Propagate tangential fields through the film from the substrate."""
    k = 2 * np.pi / lam
    s2 = np.sin(theta)**2
    eps, eps_sub = film**2, sub**2
    g, g_sub = (1.0, 1.0) if pol == "s" else (eps, eps_sub)
    system = k * np.array([[0.0, g], [-(eps - s2) / g, 0.0]])
    y_sub = np.sqrt(eps_sub - s2 + 0j) / g_sub
    top = expm(-system * D) @ np.array([1.0, 1j * y_sub])
    y_top = top[1] / top[0]
    y_air = np.cos(theta)
    r = (1j * y_air - y_top) / (1j * y_air + y_top)
    return abs(r)**2


def peak(func, low, high):
    found = minimize_scalar(lambda x: -func(x), bounds=(low, high),
                            method="bounded", options={"xatol": 1e-7})
    assert found.success and low + 0.01 < found.x < high - 0.01
    return found.x


# Ray geometry against the cosine law, and the separate one-pass comparison.
for n in (1.2, 1.46, 2.3):
    previous_pass = -np.inf
    for degrees in (0, 10, 35, 60, 80):
        th = np.radians(degrees)
        internal, air, one_pass = ray_paths(n, D, th)
        assert abs(internal - air - 2 * D * normal_index(n, th)) < 1e-8
        assert abs(one_pass - D * (normal_index(n, th) - np.cos(th))) < 1e-8
        assert one_pass > previous_pass
        previous_pass = one_pass
        if degrees:
            assert air > internal - 2 * n * D > 0

# Closed sum over all reflected beams against the propagated fields.
for pol in ("s", "p"):
    for degrees in (0, 30, 45, 65):
        th = np.radians(degrees)
        q = normal_index(N, th)
        qs = normal_index(NSUB, th)
        y0 = np.cos(th)
        y1 = q if pol == "s" else q / N**2
        y2 = qs if pol == "s" else qs / NSUB**2
        r01, r12 = (y0 - y1) / (y0 + y1), (y1 - y2) / (y1 + y2)
        for lam in (430.0, 555.0, 710.0):
            wave = np.exp(1j * 4 * np.pi * D * q / lam)
            r = (r01 + r12 * wave) / (1 + r01 * r12 * wave)
            assert abs(abs(r)**2 - reflectance(lam, th, pol)) < 1e-10

# Follow one reflectance maximum continuously, without assigning its order.
angles = np.radians(np.arange(0, 46, 3))
tracked = []
centre = 584.0
for th in angles:
    centre = peak(lambda x: reflectance(x, th), centre - 25, centre + 25)
    tracked.append(centre)
tracked = np.array(tracked)
assert np.all(np.diff(tracked) < 0)
assert np.max(abs(tracked - fringe(angles))) < 1e-3

# All maxima in a visible scan after tilting.
grid = np.arange(400.0, 801.0, 2.0)
values = np.array([reflectance(x, TILT) for x in grid])
places = [i for i in range(1, len(grid) - 1)
          if values[i] > values[i - 1] and values[i] > values[i + 1]]
scan_peaks = np.array([peak(lambda x: reflectance(x, TILT),
                            grid[i] - 4, grid[i] + 4) for i in places])
expected = np.array([fringe(TILT, m) for m in (6, 5, 4)])
assert len(scan_peaks) == 3
assert np.max(abs(scan_peaks - expected)) < 1e-3
nearest = scan_peaks[np.argmin(abs(scan_peaks - tracked[0]))]
assert nearest > tracked[0]
trap = brentq(lambda th: fringe(th, M - 1) + fringe(th)
              - 2 * fringe(0), 0.1, 1.2)

# In p polarization the front-interface sign reverses at Brewster incidence.
brewster = np.arctan(N)
for degrees, sign in ((45, 1), (60, -1)):
    th = np.radians(degrees)
    lam = fringe(th)
    extremum = peak(lambda x: sign * reflectance(x, th, "p"),
                    lam - 20, lam + 20)
    assert abs(extremum - lam) < 1e-3

# Dispersion: rough oxide model, anchored to the same index at zero tilt.
B_OXIDE = 3500.0
LAM0 = fringe(0)


def oxide(lam):
    return N + B_OXIDE * (1 / lam**2 - 1 / LAM0**2)


def anomalous(lam):
    return N + 0.004 * (lam - LAM0)


def dispersive_fringe(theta, index, low, high):
    return brentq(lambda x: M * x - 2 * D * normal_index(index(x), theta),
                  low, high, xtol=1e-11)


def dispersive_slope(lam, theta, index, derivative):
    n = index(lam)
    group = n - lam * derivative
    return (-lam * np.sin(theta) * np.cos(theta)
            / (n * group - np.sin(theta)**2))


step = 1e-4
lam_disp = dispersive_fringe(TILT, oxide, 450, 620)
slope_numeric = (dispersive_fringe(TILT + step, oxide, 450, 620)
                 - dispersive_fringe(TILT - step, oxide, 450, 620)) / (2 * step)
slope_formula = dispersive_slope(lam_disp, TILT, oxide,
                                 -2 * B_OXIDE / lam_disp**3)
assert abs(slope_numeric / slope_formula - 1) < 1e-5
slope_plain = -fringe(TILT) * np.sin(TILT) * np.cos(TILT) \
    / normal_index(N, TILT)**2
plain_numeric = (peak(lambda x: reflectance(x, TILT + 0.01), 480, 540)
                 - peak(lambda x: reflectance(x, TILT - 0.01), 480, 540)) / 0.02
# Centred difference with a 0.01 rad step has a relative error near 1e-4.
assert abs(plain_numeric / slope_plain - 1) < 1e-3
assert fringe(TILT) < lam_disp < fringe(0)

small = np.radians(10.0)
lam_anom = dispersive_fringe(small, anomalous, 570, 620)
anom_numeric = (dispersive_fringe(small + step, anomalous, 570, 620)
                - dispersive_fringe(small - step, anomalous, 570, 620)) / (2 * step)
anom_formula = dispersive_slope(lam_anom, small, anomalous, 0.004)
assert abs(anom_numeric / anom_formula - 1) < 1e-5
assert lam_anom > LAM0 and anom_numeric > 0

# Effects omitted from the constant-index plane-wave example.
# The linear silicon model has a slope typical near the untilted fringe. Real
# silicon is about twice as steep near the tilted one, so its shift is larger.
# The angular average covers only the plane of incidence, not a full cone.


def silicon(lam):
    return 4.0 - 0.0025 * (lam - LAM0) + 0.05j


lam_tilt = tracked[-1]
lam_silicon = peak(lambda x: reflectance(x, TILT, sub=silicon(x)), 480, 540)
lam_both = peak(lambda x: reflectance(x, TILT, film=oxide(x),
                                      sub=silicon(x)), 480, 540)
CONE = np.radians(2.0)
nodes, weights = np.polynomial.legendre.leggauss(7)


def cone_reflectance(lam):
    return sum(w * reflectance(lam, TILT + CONE * x)
               for x, w in zip(nodes, weights)) / 2


lam_cone = peak(cone_reflectance, 480, 540)
cone_width = fringe(TILT - CONE) - fringe(TILT + CONE)
BIREF, DT, DNDT, EXPANSION, SPOT = 1e-3, 10.0, 1e-5, 5e-7, 100.0
biref_shift = fringe(TILT, n=N + BIREF) - fringe(TILT)
heat_shift = fringe(TILT, n=N + DNDT * DT,
                    d=D * (1 + EXPANSION * DT)) - fringe(TILT)
neglected = (abs(lam_both - lam_tilt) + abs(lam_cone - lam_tilt)
             + abs(biref_shift) + abs(heat_shift))
assert neglected < 0.1 * (tracked[0] - lam_tilt)

internal, air, one_pass = ray_paths(N, D, TILT)
inside = np.arcsin(np.sin(TILT) / N)
naive = internal / M
false_d = M * lam_tilt * np.cos(inside) / (2 * N)
walkoff = 2 * D * np.tan(inside)


def show(label, value, unit="", digits=2):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Film thickness", D, "nm", 0)
show("Film index", N)
show("Substrate index", NSUB)
show("Fringe order", M, digits=0)
show("Tilt", np.degrees(TILT), "deg", 0)
show("Internal angle", np.degrees(inside), "deg")
show("cos(internal angle)", np.cos(inside), digits=4)
show("q at tilt", normal_index(N, TILT), digits=4)
show("Internal path, normal incidence", 2 * N * D, "nm", 1)
show("Internal path, tilted", internal, "nm", 1)
show("Increase of internal path", internal - 2 * N * D, "nm", 1)
show("Air path of first beam, tilted", air, "nm", 1)
show("Path difference, tilted", internal - air, "nm", 1)
for deg in (0, 15, 30, 45):
    show(f"Tracked maximum at {deg} deg", tracked[deg // 3], "nm")
show("Tracked shift, 0 to 45 deg", lam_tilt - tracked[0], "nm")
show("Mistaken prediction at 45 deg", naive, "nm")
show("Order 4 at 0 deg", fringe(0, 4), "nm")
show("Order 4 at 45 deg (nearest to old peak)", nearest, "nm")
show("Trap begins at", np.degrees(trap), "deg")
show("False thickness from mistaken formula", false_d, "nm", 1)
show("Slope at 45 deg", slope_plain * np.pi / 180, "nm/deg", 3)
show("Reflectance maximum, 0 deg", reflectance(tracked[0], 0), digits=4)
show("Reflectance minimum, 0 deg", reflectance(4 * N * D / 11, 0), digits=4)
show("Brewster angle, air to film", np.degrees(brewster), "deg")
show("One-pass excess over air, 0 deg", (N - 1) * D, "nm", 1)
show("One-pass excess over air, 45 deg", one_pass, "nm", 1)
show("Oxide dispersion coefficient (rough)", B_OXIDE, "nm^2", 0)
show("Order 5 with oxide dispersion, 45 deg", lam_disp, "nm")
show("Shift by oxide dispersion", lam_disp - fringe(TILT), "nm")
show("Silicon index slope (rough, near untilted fringe)", -0.0025, "1/nm", 4)
show("Silicon extinction index (rough)", silicon(LAM0).imag)
show("Shift by linear silicon model with loss", lam_silicon - lam_tilt, "nm")
show("Shift by oxide and linear silicon models together", lam_both - lam_tilt, "nm")
show("Cone half-angle", np.degrees(CONE), "deg", 1)
show("Fringe spread across cone", cone_width, "nm")
show("Shift of maximum averaged over in-plane angles", lam_cone - lam_tilt, "nm")
show("Stress index change (rough)", BIREF, digits=4)
show("Shift by stress index change", biref_shift, "nm")
show("Temperature change", DT, "K", 0)
show("Thermo-optic coefficient (rough)", DNDT * 1e6, "1e-6/K", 1)
show("Thermal expansion (rough)", EXPANSION * 1e6, "1e-6/K", 1)
show("Shift by temperature change", heat_shift, "nm", 3)
show("Beam walk-off per round trip", walkoff, "nm", 1)
show("Spot diameter", SPOT, "um", 0)
show("Walk-off / spot diameter", walkoff / (SPOT * 1000), digits=4)
show("Anomalous test: index slope", 0.004, "1/nm", 3)
show("Anomalous test: group index at 0 deg", N - LAM0 * 0.004, digits=3)
show("Anomalous test (idealized lossless linear index): shift, 0 to 10 deg", lam_anom - LAM0, "nm")
print("verified")
```

Output:

```
Film thickness: 1000 nm
Film index: 1.46
Substrate index: 4.00
Fringe order: 5
Tilt: 45 deg
Internal angle: 28.97 deg
cos(internal angle): 0.8749
q at tilt: 1.2773
Internal path, normal incidence: 2920.0 nm
Internal path, tilted: 3337.6 nm
Increase of internal path: 417.6 nm
Air path of first beam, tilted: 782.9 nm
Path difference, tilted: 2554.7 nm
Tracked maximum at 0 deg: 584.00 nm
Tracked maximum at 15 deg: 574.75 nm
Tracked maximum at 30 deg: 548.69 nm
Tracked maximum at 45 deg: 510.94 nm
Tracked shift, 0 to 45 deg: -73.06 nm
Mistaken prediction at 45 deg: 667.51 nm
Order 4 at 0 deg: 730.00 nm
Order 4 at 45 deg (nearest to old peak): 638.67 nm
Trap begins at: 41.98 deg
False thickness from mistaken formula: 765.4 nm
Slope at 45 deg: -2.733 nm/deg
Reflectance maximum, 0 deg: 0.3600
Reflectance minimum, 0 deg: 0.0929
Brewster angle, air to film: 55.59 deg
One-pass excess over air, 0 deg: 460.0 nm
One-pass excess over air, 45 deg: 570.2 nm
Oxide dispersion coefficient (rough): 3500 nm^2
Order 5 with oxide dispersion, 45 deg: 512.34 nm
Shift by oxide dispersion: 1.40 nm
Silicon index slope (rough, near untilted fringe): -0.0025 1/nm
Silicon extinction index (rough): 0.05
Shift by linear silicon model with loss: -0.37 nm
Shift by oxide and linear silicon models together: 1.06 nm
Cone half-angle: 2.0 deg
Fringe spread across cone: 10.92 nm
Shift of maximum averaged over in-plane angles: -0.01 nm
Stress index change (rough): 0.0010
Shift by stress index change: 0.46 nm
Temperature change: 10 K
Thermo-optic coefficient (rough): 10.0 1e-6/K
Thermal expansion (rough): 0.5 1e-6/K
Shift by temperature change: 0.048 nm
Beam walk-off per round trip: 1107.2 nm
Spot diameter: 100 um
Walk-off / spot diameter: 0.0111
Anomalous test: index slope: 0.004 1/nm
Anomalous test: group index at 0 deg: -0.876
Anomalous test (idealized lossless linear index): shift, 0 to 10 deg: 6.78 nm
verified
```
